# Forces for the dual occupation matrix in an atomic-orbital basis

## Definitions and conventions

The basis consists of real atomic orbitals $\phi_\mu$ of fixed shape, each attached to its atom. Their overlap matrix is $S_{\mu\nu}=\langle\phi_\mu|\phi_\nu\rangle$. For one spin, the orbitals $\psi_i=\sum_\mu\phi_\mu C_{\mu i}$ have occupations $f_i$, and

$$C^TSC=1,\qquad P=CfC^T,\qquad \mathrm{Tr}\,PS=\sum_i f_i=N_\sigma .$$

Spin labels are written only where needed. The number $N_\sigma$ is fixed for each spin.

A subset of orbitals $\phi_m$ on one atom forms the Hubbard shell. Its occupation matrix uses the orbitals together with their dual functions $\tilde\phi_\mu=\sum_\nu\phi_\nu(S^{-1})_{\nu\mu}$, which satisfy $\langle\tilde\phi_\mu|\phi_\nu\rangle=\delta_{\mu\nu}$. Hence

$$\langle\tilde\phi_m|\psi_i\rangle=C_{mi},\qquad \langle\phi_m|\psi_i\rangle=(SC)_{mi}.$$

The product of the two, weighted with $f_i$ and summed over $i$, is $(CfC^TS)_{mm'}=(PS)_{mm'}$. This is not symmetric, so its symmetric part is taken:

$$n_{mm'}=\tfrac12\,(PS+SP)_{mm'} . \tag{1}$$

If the block is extended to the whole basis, its trace is $\mathrm{Tr}\,PS=N_\sigma$: overlap charge is shared out without loss or double counting. The energy is

$$E=E_0[P,R]+\sum_\sigma\frac U2\,\mathrm{Tr}(n-n^2), \tag{2}$$

with $U$ constant. $E_0$ is the mean-field energy without the correction, and $R$ is any one nuclear coordinate. The force is $F_R=-dE/dR$.

## One Hubbard orbital and one ligand

Take one electron in $\psi=c_a\phi_a+c_b\phi_b$, with $U$ on $\phi_a$ and overlap $s(R)$. Let $E_0=h_ac_a^2+h_bc_b^2+2t(R)c_ac_b$. Normalization and equation (1) read

$$c_a^2+c_b^2+2sc_ac_b=1,\qquad n=c_a^2+s\,c_ac_b .$$

The geometry enters $n$ in two ways: directly through $s$, and indirectly through the coefficients. At fixed coefficients $\partial n/\partial s=c_ac_b$. The Hubbard energy $\frac U2(n-n^2)$ has the slope $w=U(\frac12-n)$ with respect to $n$, so its explicit derivative is $w\,c_ac_b\,s'$, with $s'=ds/dR$.

The coefficients cannot stay fixed, because normalization contains $s$. Stationarity under this constraint, with multiplier $\varepsilon$, means

$$\frac{\partial E}{\partial c_j}=\varepsilon\,\frac{\partial}{\partial c_j}\left(c_a^2+c_b^2+2sc_ac_b\right).$$

Differentiating the normalization along $R$ gives $\sum_j\frac{\partial(\text{norm})}{\partial c_j}c_j'=-2c_ac_bs'$. The coefficients therefore contribute $\sum_j\frac{\partial E}{\partial c_j}c_j'=-2\varepsilon c_ac_bs'$ to $dE/dR$, and

$$F_R=-2t'c_ac_b-w\,c_ac_b\,s'+2\varepsilon\,c_ac_b\,s' . \tag{3}$$

The second term arises because the definition of the occupation contains the overlap. The third arises because the orbital must remain normalized.

**Limit: a symmetric bond.** For $h_a=h_b$ there is a solution with $c_a=c_b=c$. Normalization gives $2c^2(1+s)=1$, hence $n=c^2(1+s)=\frac12$ for every $s$. The Hubbard energy on this branch is the constant $U/8$ and can exert no force. Equation (3) agrees: $w=0$, so the explicit term vanishes and $\varepsilon$ contains no Hubbard shift.

**Limit: an almost empty orbital.** Since $n=c_a(c_a+sc_b)$, the occupation is negative when $c_a$ lies between $0$ and $-sc_b$. Dual occupations are thus not confined to the interval from 0 to 1, unlike squared projections on a normalized orbital.

## A whole shell: the two variations

For a symmetric matrix $n$,

$$d\,\frac U2\mathrm{Tr}(n-n^2)=\frac U2\mathrm{Tr}(dn-n\,dn-dn\,n)=\mathrm{Tr}\left[U(\tfrac12-n)\,dn\right].$$

Let $W$ be the matrix in the full basis that equals $U(\frac12-n)$ on the Hubbard block and zero elsewhere. Inserting (1),

$$dE_U=\tfrac12\mathrm{Tr}\,W(dP\,S+S\,dP)+\tfrac12\mathrm{Tr}\,W(P\,dS+dS\,P).$$

Moving factors cyclically under the trace gives

$$dE_U=\mathrm{Tr}[H_U\,dP]+\tfrac12\mathrm{Tr}[(WP+PW)\,dS],\qquad H_U=\tfrac12(SW+WS). \tag{4}$$

The first part defines the Hubbard Hamiltonian. With $H_0=\partial E_0/\partial P$, the orbitals obey

$$HC=SC\varepsilon,\qquad H=H_0+H_U . \tag{5}$$

The second part is the explicit overlap derivative at fixed $P$. A trace is unchanged by transposition, so $\mathrm{Tr}[PW\,dS]=\mathrm{Tr}[WP\,dS]$, and the explicit part equals

$$\mathrm{Tr}[WP\,dS]=\sum_{mm'\mu}W_{mm'}P_{m'\mu}\,dS_{\mu m}.$$

It involves only overlaps that touch the Hubbard shell. Overlaps within one atom do not change when the atom moves, so the shell's overlap with its neighbours is what counts.

**Limit: one orbital in the shell.** With $W_{aa}=w$ and $P_{ab}=c_ac_b$, the sum is $w\,c_ac_b\,ds$, as in (3).

## The response of the density matrix

It remains to find $\mathrm{Tr}[H\,dP]$ when the atoms move. From $P=CfC^T$,

$$dP=dC\,fC^T+Cf\,dC^T+C\,df\,C^T .$$

Equation (5) and its transpose $C^TH=\varepsilon C^TS$ give for the three pieces

$$\mathrm{Tr}[H\,dC\,fC^T]=\mathrm{Tr}[f\varepsilon\,C^TS\,dC],$$
$$\mathrm{Tr}[HCf\,dC^T]=\mathrm{Tr}[f\varepsilon\,dC^TSC],$$
$$\mathrm{Tr}[HC\,df\,C^T]=\sum_i\varepsilon_i\,df_i .$$

Differentiating $C^TSC=1$ gives

$$dC^TSC+C^TS\,dC=-C^T\,dS\,C .$$

The unknown $dC$ therefore drops out:

$$\mathrm{Tr}[H\,dP]=-\mathrm{Tr}[Q\,dS]+\sum_i\varepsilon_i\,df_i,\qquad Q=Cf\varepsilon C^T. \tag{6}$$

$Q$ is the energy-weighted density matrix. For fixed integer occupations $df=0$. Collecting (4) and (6) yields

$$F_R=-\left.\frac{\partial E_0}{\partial R}\right|_P-\frac12\sum_\sigma\mathrm{Tr}\left[(WP+PW)\frac{\partial S}{\partial R}\right]+\sum_\sigma\mathrm{Tr}\left[Q\,\frac{\partial S}{\partial R}\right]. \tag{7}$$

The eigenvalues in $Q$ already include the Hubbard potential. This does not make the second term redundant: $Q$ keeps the orbitals orthonormal, while the second term follows the changing definition of $n$.

**Fermi occupations.** Now the free energy $E-TS_{\rm el}$ is the quantity to differentiate, with

$$S_{\rm el}=-k_B\sum_i[f_i\ln f_i+(1-f_i)\ln(1-f_i)].$$

Its differential is $dS_{\rm el}=-k_B\sum_i\ln\frac{f_i}{1-f_i}\,df_i$. For the Fermi function the logarithm is $-(\varepsilon_i-\mu)/k_BT$, hence $T\,dS_{\rm el}=\sum_i(\varepsilon_i-\mu)df_i$. Subtracting this from the last term of (6) leaves $\mu\sum_i df_i=0$, because $N_\sigma$ is fixed. Equation (7) is then the force from the free energy.

**When self-consistency is incomplete.** Suppose the orbitals solve (5) with an input potential $W_{\rm in}$, while their own occupations give $W$. Then (6) holds for the input Hamiltonian, and $dE/dR$ acquires the extra term

$$\sum_\sigma\mathrm{Tr}\left[\tfrac12(S\Delta+\Delta S)\frac{dP}{dR}\right],\qquad \Delta=W-W_{\rm in}.$$

The error of (7) is of first order in $\Delta$, and removing it would require the response $dP/dR$. A density-dependent $H_0$ adds a similar term.

## How much of $Q$ belongs to the Hubbard term?

One may wish to sort the energy-weighted term into a share from $H_0$ and a share from $H_U$. Equation (5) gives $S^{-1}HC=C\varepsilon$, so $S^{-1}HP=Q$. Averaging with the transpose,

$$Q=\tfrac12(S^{-1}HP+PHS^{-1}) \tag{8}$$

for any occupations. On the other hand,

$$PHP=Cf(C^THC)fC^T=Cf^2\varepsilon C^T=Q-Cf(1-f)\varepsilon C^T. \tag{9}$$

Thus $PHP$ may replace $Q$ when all occupations are 0 or 1, but not in general for fractional ones.

Both forms are linear in $H$, so either can be split by inserting $H=H_0+H_U$. From (8) the Hubbard share is

$$Q_U=\tfrac14\left(WP+PW+S^{-1}WSP+PSWS^{-1}\right),$$

and from (9) it is $PH_UP$. To compare them at integer occupations, define $\bar P=S^{-1}-P$. Since $CC^T=S^{-1}$, this matrix is built from the empty orbitals. Substituting $S^{-1}=P+\bar P$ in (8) gives

$$Q_U-PH_UP=\tfrac12(\bar PH_UP+PH_U\bar P).$$

The right side is the coupling of occupied to empty orbitals by $H_U$ alone. It need not vanish. The full Hamiltonian has no such coupling, $\bar PHP=0$, so $H_0$ contributes the opposite amount. The total $Q$ is unique, but its Hubbard share is bookkeeping.

**Limit: a uniform potential.** Let $W=w\cdot1$ on the entire basis. The explicit term in (7) is $-w\,\mathrm{Tr}[P\,\partial S/\partial R]$. Since $Q_U=wP$, the energy-weighted share is $+w\,\mathrm{Tr}[P\,\partial S/\partial R]$, and the two cancel. They must, because a uniform potential couples only to the fixed number $\mathrm{Tr}\,PS$.

**Limit: overlap vanishing at the reference geometry.** Let $S=1$ there, with $\partial S/\partial R\neq0$. Then $Q_U=\frac12(WP+PW)$, and the explicit and weighted Hubbard terms again cancel in form (8). The reason is visible in the orthogonalized basis, where the density matrix is $S^{1/2}PS^{1/2}$. For $S=1+\delta$ this is

$$P+\tfrac12(\delta P+P\delta)+O(\delta^2),$$

which is also $\frac12(PS+SP)$ to first order. The dual occupation is then the ordinary occupation of an orthogonalized orbital, with no explicit first-order dependence on geometry. At finite overlap this cancellation is generally incomplete.

## A three-site model

A centre M at the origin carries two in-plane p orbitals with $U=4$ eV. Ligand L1 lies on the $x$ axis at 1.9 Å, and L2 lies at 2.1 Å and 120° from it. Each ligand has one s orbital. There are three spin-up and two spin-down electrons. The levels are $h_p=-6$ eV and $h_s=-12$ eV, and between different atoms

$$(H_0)_{\mu\nu}=K\,\tfrac12(h_\mu+h_\nu)\,S_{\mu\nu},\qquad K=1.75 .$$

The energy $E_0$ is $\sum_\sigma\mathrm{Tr}\,PH_0$. Core repulsion is omitted, so the forces are electronic, and the geometry is chosen rather than relaxed.

**Convergence.** At fixed geometry $n$ is linear in $P$, and $-\mathrm{Tr}\,n^2$ is concave. With $U>0$ and $E_0$ linear in $P$, the energy lies below its tangent:

$$E[P']\le E[P]+\sum_\sigma\mathrm{Tr}[H(P'-P)].$$

Filling the lowest levels of $H$ makes the last sum zero or negative, so plain iteration cannot raise the energy. This was tested along the 72 iterations used. It does not guarantee that the lowest solution is found.

**Overlap derivatives.** The orbitals are Gaussians with exponents $\alpha=1.2$ (p) and $\beta=0.7$ Å$^{-2}$ (s). For a ligand at $\mathbf D$, completing the square gives

$$\alpha r^2+\beta|\mathbf r-\mathbf D|^2=(\alpha+\beta)\left|\mathbf r-\frac{\beta\mathbf D}{\alpha+\beta}\right|^2+\kappa D^2,\qquad \kappa=\frac{\alpha\beta}{\alpha+\beta}.$$

The factor $x$ in $p_x$ averages to $\beta D_x/(\alpha+\beta)$, so $S_{x,L}\propto D_xe^{-\kappa D^2}$. Moving L1 along $x$ changes this by

$$\frac{\partial S_{x,L1}}{\partial x}=S_{x,L1}\left(\frac1D-2\kappa D\right)=0.29458\,(0.526-1.680)=-0.340\ \text{Å}^{-1}.$$

The $p_y$ overlap with L1 stays zero. The ligand overlap varies as $e^{-\beta D_{12}^2/2}$, and its derivative is $-0.7\times2.95\times0.01494=-0.0309$ Å$^{-1}$.

**Explicit Hubbard term.** For each spin it is $-(W_{xx}P_{x,L1}+W_{xy}P_{y,L1})\,\partial S_{x,L1}/\partial x$. Spin up has $n_{xx}=0.1498$ and $n_{xy}=0.2915$, hence $W_{xx}=4(0.5-0.1498)=1.401$ eV and $W_{xy}=-1.166$ eV. Then

$$\text{up: }(1.401\times0.05644+1.166\times0.12129)\times0.3399=0.0749\ \text{eV/Å},$$
$$\text{down: }(1.818\times0.09695-0.0473\times0.00332)\times0.3399=0.0598\ \text{eV/Å}.$$

The sum is $+0.135$ eV/Å. With the axes chosen here, the off-diagonal occupation supplies the larger part in the spin-up channel, $0.141$ eV against $0.079$ eV inside the bracket. Keeping only diagonal occupations in the force would lose it. Turning the p orbitals to other axes changes this split but not the sum, because the trace in (2) is unchanged.

**The other two terms.** Summed over spins, $P_{x,L1}=0.15339$ and $P_{L1,L2}=0.05427$. The hopping prefactors are $1.75\times(-9)=-15.75$ eV and $1.75\times(-12)=-21$ eV. A symmetric pair of matrix elements gives a factor 2:

$$-2\,[0.15339\times15.75\times0.33986+0.05427\times21\times0.03086]=-1.712\ \text{eV/Å}.$$

Likewise $Q_{x,L1}=-2.128$ eV and $Q_{L1,L2}=-0.625$ eV, so the energy-weighted term is

$$2\,[2.128\times0.3399+0.625\times0.0309]=1.485\ \text{eV/Å}.$$

**Total.** The three terms give

$$F_x=-1.712+0.135+1.485=-0.092\ \text{eV/Å}=-0.148\ \text{nN},$$

where the unrounded terms were added. The negative sign means that this component, along the bond, points from L1 towards M. The force on L1 also has a $y$ component, which is not considered here. Without the explicit Hubbard term the result would be $-0.227$ eV/Å, an error of 146% of the correct magnitude. The term is small beside the other two, but those nearly cancel.

A separate self-consistent solution at $U=0$ gives $-0.460$ eV/Å. Its difference from $-0.092$ eV/Å also includes the changes of $P$ and $Q$ in the other two terms, so it does not equal the explicit Hubbard term.

**The share of $Q$.** Form (8) assigns $-0.316$ eV/Å of the energy-weighted force to $H_U$, and form (9) assigns $-0.028$ eV/Å. Adding the explicit term gives a "Hubbard overlap force" of $-0.181$ or $+0.107$ eV/Å. Even its sign depends on the bookkeeping, while the total force is the same.

**An occupation at the edge.** The larger spin-up eigenvalue of $n$ is 1.00000 to the printed digits. Three of four orbitals are filled, so $P=S^{-1}-hh^T$, where $h$ holds the coefficients of the empty orbital. With $u=Sh$, and both vectors restricted to the shell,

$$n=1-\tfrac12(hu^T+uh^T).$$

The matrix $\frac12(hu^T+uh^T)$ has eigenvalues $\frac12(h\cdot u\pm|h||u|)$, as follows by applying it to $h/|h|\pm u/|u|$. The lower one is never positive, so the larger eigenvalue of $n$ is

$$1+\tfrac12(|h||u|-h\cdot u)\ge1 .$$

Here the eigenvalue is exactly 1, because $h$ and $u$ are parallel within the shell. This is special to the model: the p levels are equal, the ligand levels are equal, and so every metal–ligand hopping is the same multiple, $-15.75$ eV, of its overlap. In eV, the shell rows of $H_0h$ are $-6h-15.75(u-h)$, and those of $H_Uh$ are $\frac12W(h+u)$. Inserting $W=4(\frac12-n)$ with the expression for $n$ above, the shell rows of $Hh=\varepsilon Sh$ become

$$[8.75+u\cdot(h+u)]\,h=[16.75+\varepsilon-h\cdot(h+u)]\,u .$$

The trace of $n$ gives $h\cdot u=2-1.04987=0.950$, so the bracket on the left is positive and $h$ must be a multiple of $u$. If the p levels differ, or the metal–ligand hoppings are not one common multiple of the overlaps, the eigenvalue can exceed 1. The excess is small here: about $1\times10^{-5}$ for ligand levels of $-12$ and $-10$ eV, and about $6\times10^{-5}$ for p levels of $-6$ and $-7$ eV.

## Checks and range of validity

The numerical output lists the comparisons with independent calculations. Real-space quadrature confirmed the overlaps and dual occupations. Finite differences confirmed $H_U$, the explicit derivative at fixed $P$ and identity (6) at integer occupations. All six in-plane force components agreed with differences of the self-consistent energy to within $4\times10^{-11}$ eV/Å. Agreement was equally close for the free energy at $k_BT=0.5$ eV, where $PHP$ differs from $Q$ by up to 0.048 eV.

The net force vanishes because $S$ depends on relative positions. The torque vanishes because the in-plane shell is complete: a rotation mixes $p_x$ and $p_y$, and $\mathrm{Tr}(n-n^2)$ is unchanged. Both results were tested.

Equation (7) needs additional terms if $U$ depends on $R$ or if intersite corrections are included. If the shape of the orbitals is a given function of the geometry, (7) keeps its form, but $\partial S/\partial R$ and $\partial E_0/\partial R|_P$ must include the change of shape, and overlaps within one atom may then contribute. It also requires a solution that can be followed smoothly. If two self-consistent solutions cross in energy with different slopes, the lower of the two energies has a kink there, and (7) gives the force of the branch on which it is evaluated.

## Calculated quantities

```
U = 4.0 eV; levels p, s = -6.0, -12.0 eV; K = 1.75
exponents p, s = 1.2, 0.7 1/A^2; electrons up, down = (3, 2)
bonds M-L1, M-L2 = 1.9, 2.1 A; angle = 120.0 deg
S(px,L1) = 0.29458; S(px,L2) = -0.11430
S(py,L2) = 0.19797; S(L1,L2) = 0.01494
dS(px,L1)/dx = -0.33986 1/A; dS(py,L1)/dx = 0.00000 1/A
dS(L1,L2)/dx = -0.03086 1/A
up: levels = [-12.2767 -11.9808  -7.4208  -2.4221] eV
up: n xx, xy, yy = 0.14978, 0.29146, 0.90009
up: eigenvalues of n = [0.04987 1.     ]
up: W xx, xy, yy = 1.40089, -1.16583, -1.60035 eV
up: P(px,L1), P(py,L1), P(L1,L2) = 0.05644, -0.12129, 0.03935
up: Q(px,L1), Q(L1,L2) = -0.96076, -0.35654 eV
up: explicit Hubbard force = 0.07493 eV/A
down: levels = [-12.1638 -11.9731  -3.594   -2.4221] eV
down: n xx, xy, yy = 0.04556, -0.01183, 0.01746
down: eigenvalues of n = [0.01314 0.04988]
down: W xx, xy, yy = 1.81775, 0.04732, 1.93016 eV
down: P(px,L1), P(py,L1), P(L1,L2) = 0.09695, -0.00332, 0.01492
down: Q(px,L1), Q(L1,L2) = -1.16767, -0.26885 eV
down: explicit Hubbard force = 0.05984 eV/A
total energy = -53.804888 eV; iterations = 72
force on L1 along x:
  explicit E0 term = -1.71245 eV/A
  explicit Hubbard overlap term = 0.13477 eV/A
  energy-weighted term = 1.48532 eV/A
  total = -0.09237 eV/A = -0.14799 nN
  total without explicit Hubbard term = -0.22713 eV/A
  self-consistent force at U = 0: -0.45966 eV/A
Hubbard share of Q term, inverse-overlap form = -0.31621 eV/A
Hubbard share of Q term, projected form = -0.02814 eV/A
quadrature error: overlap 8.9e-16, occupation 2.2e-16
error of Hubbard Hamiltonian test = 9.1e-14 eV
error of explicit derivative at fixed P = 1.3e-13 eV/A
error of orbital-response identity = 2.2e-10 eV/A
largest force error, integer occupations = 3.9e-11 eV/A
largest force error, Fermi kT = 0.5 eV: 3.5e-11 eV/A
net force = 2.2e-16 eV/A; torque = 1.7e-12 eV
Fermi case: max |PFP - Q| = 0.04840 eV
Fermi case: spin-up occupations = [1.      1.      0.99294 0.00706]
```
